# Activation Energy from Peak Temperatures: The Kissinger Relation for First-Order Decomposition: a numerical check

```python
"""Kissinger relation for first-order decomposition under linear heating.

Result under test: ln(beta/Tp^2) = ln(A R/E) - E/(R Tp), where
  beta  heating rate (K/s)          Tp  temperature of maximum rate (K)
  A     frequency factor (1/s)      E   activation energy (J/mol)
  R     molar gas constant          w   undecomposed fraction
  x     reduced energy E/(R T)      order  reaction order (1 or 2)
Peaks are located on numerically integrated rate curves, without using
the peak condition, and then compared with the derived formulas.
"""
import numpy as np
from scipy.constants import R, N_A, physical_constants
from scipy.integrate import solve_ivp
from scipy.special import exp1, lambertw

HARTREE = physical_constants["Hartree energy"][0]
E_TRUE = 150.0e3
A_TRUE = 1.0e14
BETAS = np.array([0.05, 0.1, 0.2, 0.4, 0.8])
T_COLD, T_END, T_STEP = 350.0, 570.0, 0.1


def rate_curve(beta, order=1, start=T_COLD):
    """Integrate the scan; return T, w and the rate -dw/dT."""
    def slope(T, w):
        return -(A_TRUE / beta) * np.exp(-E_TRUE / (R * T)) * w**order
    points = int(round((T_END - start) / T_STEP)) + 1
    T = np.linspace(start, T_END, points)
    sol = solve_ivp(slope, (start, T_END), [1.0], method="DOP853",
                    t_eval=T, rtol=1e-11, atol=1e-13, max_step=1.0)
    assert sol.success
    w = sol.y[0]
    return T, w, -slope(T, w)


def find_peak(T, w, rate):
    """Locate the maximum by a local polynomial through the curve."""
    i = int(np.argmax(rate))
    assert 30 <= i < len(T) - 30
    part = slice(i - 30, i + 31)
    offset = T[part] - T[i]
    fit_rate = np.polynomial.Polynomial.fit(offset, rate[part], 6)
    fit_w = np.polynomial.Polynomial.fit(offset, w[part], 6)
    roots = fit_rate.deriv().roots()
    shift = float(np.real(roots[np.argmin(np.abs(roots))]))
    assert abs(shift) < 2 * T_STEP
    return T[i] + shift, fit_w(shift), fit_rate(shift)


def kissinger_fit(betas, peaks):
    """Return E, A, intercept and largest residual of the line."""
    y = np.log(betas / peaks**2)
    gradient, intercept = np.polyfit(1 / peaks, y, 1)
    energy = -gradient * R
    residual = np.max(np.abs(y - gradient / peaks - intercept))
    return energy, energy / R * np.exp(intercept), intercept, residual


def depletion_integral(x):
    """h(x) = x - x^2 exp(x) E1(x)."""
    return x - x**2 * np.exp(x) * exp1(x)


def safe_temperature(energy, factor, time, loss):
    return energy / (R * np.log(factor * time / -np.log(1 - loss)))


# First-order scans: one maximum each, at the predicted temperature
peaks, w_peaks, heights = [], [], []
for beta in BETAS:
    T, w, rate = rate_curve(beta)
    signs = np.sign(np.diff(rate[rate > 1e-5 * rate.max()]))
    assert np.count_nonzero(np.diff(signs)) == 1
    Tp, wp, height = find_peak(T, w, rate)
    peaks.append(Tp)
    w_peaks.append(wp)
    heights.append(height)
peaks, w_peaks, heights = map(np.array, (peaks, w_peaks, heights))
x_formula = 2 * lambertw(0.5 * np.sqrt(A_TRUE * E_TRUE / (R * BETAS))).real
T_formula = E_TRUE / (R * x_formula)
assert np.max(np.abs(peaks - T_formula)) < 1e-3

# The line returns the parameters that generated the curves
E_fit, A_fit, intercept, residual = kissinger_fit(BETAS, peaks)
assert abs(E_fit / E_TRUE - 1) < 1e-4
assert abs(A_fit / A_TRUE - 1) < 5e-3
assert residual < 1e-4
E_pair = (R * np.log(BETAS[-1] * peaks[0]**2 / (BETAS[0] * peaks[-1]**2))
          / (1 / peaks[0] - 1 / peaks[-1]))
assert abs(E_pair / E_TRUE - 1) < 1e-4

# Shift of the peak with heating rate (central difference in ln beta)
mid = 2
shift_numeric = (peaks[3] - peaks[1]) / np.log(BETAS[3] / BETAS[1])
shift_formula = peaks[mid] / (x_formula[mid] + 2)
assert abs(shift_numeric / shift_formula - 1) < 2e-3

# Omitting the squared temperature raises the apparent energy by 2 R T
E_naive = -R * np.polyfit(1 / peaks, np.log(BETAS), 1)[0]
assert abs(E_naive - E_TRUE - 2 * R * peaks.mean()) < 50.0

# Conversion and height at the peak
h = depletion_integral(x_formula)
assert np.max(np.abs(w_peaks - np.exp(-h))) < 1e-5
assert np.all(np.abs(h - (1 - 2 / x_formula)) < 6 / x_formula**2)
assert np.all(w_peaks > np.exp(-1))
height_formula = x_formula * np.exp(-h) / T_formula
assert np.max(np.abs(heights / height_formula - 1)) < 1e-4

# For first order, a late start below Tp keeps Tp but changes the conversion
T_late = 480.0
Tp_late, w_late, _ = find_peak(*rate_curve(BETAS[mid], start=T_late))
assert abs(Tp_late - peaks[mid]) < 1e-3
assert w_late - w_peaks[mid] > 0.05
# A start above the peak temperature leaves a rate that only falls
T_hot = 510.0
assert T_hot > peaks[mid]
assert np.argmax(rate_curve(BETAS[mid], start=T_hot)[2]) == 0

# Second-order decomposition analysed with the same line
second = np.array([find_peak(*rate_curve(b, order=2))[:2] for b in BETAS])
E_second, A_second, _, residual_second = kissinger_fit(BETAS, second[:, 0])
bias_second = E_second / E_TRUE - 1
bias_estimate = 2 / x_formula[mid]**2
assert 0.5 * bias_estimate < bias_second < 1.5 * bias_estimate
assert residual_second < 1e-3
x_second = E_TRUE / (R * second[:, 0])
w_second_formula = 1 - depletion_integral(x_second) / 2
assert np.max(np.abs(second[:, 1] - w_second_formula)) < 1e-5

# Stability window from the fitted line, checked with the true rate law
loss = 0.01
times = {"1 hour": 3600.0, "30 days": 30 * 86400.0}
limits = {}
for name, time in times.items():
    limits[name] = safe_temperature(E_fit, A_fit, time, loss)
    k_true = A_TRUE * np.exp(-E_TRUE / (R * limits[name]))
    held = solve_ivp(lambda t, w: -k_true * w, (0, time), [1.0],
                     rtol=1e-10, atol=1e-12)
    assert abs(1 - held.y[0, -1] - loss) < 1e-4

# Only the fastest peak read 1 K too high (thermal lag would shift every scan)
lagged = peaks.copy()
lagged[-1] += 1.0
E_lag, A_lag, _, _ = kissinger_fit(BETAS, lagged)
limit_lag = safe_temperature(E_lag, A_lag, times["30 days"], loss)
assert E_lag < E_fit and limit_lag < limits["30 days"]

print(f"input E = {E_TRUE/1e3:.1f} kJ/mol, A = {A_TRUE:.2e} 1/s")
print(f"gas constant R = {R:.6f} J/(mol K)")
print(f"scan from {T_COLD:.0f} K to {T_END:.0f} K")
print("beta (K/s) | Tp (K) | 1000/Tp (1/K) | ln(beta/Tp^2)")
for b, t in zip(BETAS, peaks):
    print(f"{b:.2f} | {t:.3f} | {1000/t:.5f} | {np.log(b/t**2):.5f}")
print(f"largest |Tp - Lambert formula| = "
      f"{np.max(np.abs(peaks-T_formula)):.1e} K")
print(f"fitted slope = {-E_fit/R:.1f} K")
print(f"fitted intercept = {intercept:.4f}")
print(f"largest residual of line = {residual:.1e}")
print(f"fitted E = {E_fit/1e3:.3f} kJ/mol")
print(f"fitted E = {E_fit/(N_A*HARTREE):.5f} hartree per molecule")
print(f"fitted A = {A_fit:.4e} 1/s")
print(f"E from slowest and fastest scan = {E_pair/1e3:.3f} kJ/mol")
print(f"E if Tp^2 is omitted = {E_naive/1e3:.2f} kJ/mol")
print(f"2 R (mean Tp) = {2*R*peaks.mean()/1e3:.2f} kJ/mol")
print(f"At beta = {BETAS[mid]:.2f} K/s:")
print(f"  x at peak = {x_formula[mid]:.3f}")
print(f"  h at peak = {h[mid]:.4f}")
print(f"  1 - 2/x = {1-2/x_formula[mid]:.4f}")
print(f"  w at peak = {w_peaks[mid]:.4f} (1/e = {np.exp(-1):.4f})")
print(f"  peak height d(alpha)/dT = {heights[mid]:.5f} 1/K")
print(f"  dTp/dln(beta), numerical = {shift_numeric:.3f} K")
print(f"  dTp/dln(beta), formula = {shift_formula:.3f} K")
print(f"  start at {T_late:.0f} K: Tp = {Tp_late:.3f} K, w = {w_late:.4f}")
print(f"  start at {T_hot:.0f} K: rate is largest at the start")
print("Second order, same E and A:")
print(f"  Tp at {BETAS[mid]:.2f} K/s = {second[mid,0]:.3f} K")
print(f"  w at peak = {second[mid,1]:.4f}")
print(f"  apparent E = {E_second/1e3:.3f} kJ/mol")
print(f"  apparent A = {A_second:.3e} 1/s")
print(f"  relative excess of E = {100*bias_second:.3f} %")
print(f"  estimate 2/x^2 = {100*bias_estimate:.3f} %")
print(f"  largest residual of line = {residual_second:.1e}")
print(f"Stability limit for {100*loss:.0f} % loss:")
for name, limit in limits.items():
    print(f"  {name} ({times[name]:.0f} s): Tmax = {limit:.2f} K")
print("Fastest peak read 1 K too high:")
print(f"  fitted E = {E_lag/1e3:.2f} kJ/mol")
print(f"  fitted A = {A_lag:.2e} 1/s")
print(f"  Tmax for 30 days = {limit_lag:.2f} K")
print("verified")
```

Running it gives:

```
input E = 150.0 kJ/mol, A = 1.00e+14 1/s
gas constant R = 8.314463 J/(mol K)
scan from 350 K to 570 K
beta (K/s) | Tp (K) | 1000/Tp (1/K) | ln(beta/Tp^2)
0.05 | 477.659 | 2.09354 | -15.33353
0.10 | 486.128 | 2.05707 | -14.67553
0.20 | 494.895 | 2.02063 | -14.01813
0.40 | 503.975 | 1.98423 | -13.36134
0.80 | 513.385 | 1.94786 | -12.70520
largest |Tp - Lambert formula| = 2.5e-06 K
fitted slope = -18040.9 K
fitted intercept = 22.4358
largest residual of line = 6.3e-09
fitted E = 150.000 kJ/mol
fitted E = 0.05713 hartree per molecule
fitted A = 1.0000e+14 1/s
E from slowest and fastest scan = 150.000 kJ/mol
E if Tp^2 is omitted = 158.23 kJ/mol
2 R (mean Tp) = 8.23 kJ/mol
At beta = 0.20 K/s:
  x at peak = 36.454
  h at peak = 0.9492
  1 - 2/x = 0.9451
  w at peak = 0.3870 (1/e = 0.3679)
  peak height d(alpha)/dT = 0.02851 1/K
  dTp/dln(beta), numerical = 12.874 K
  dTp/dln(beta), formula = 12.870 K
  start at 480 K: Tp = 494.895 K, w = 0.5165
  start at 510 K: rate is largest at the start
Second order, same E and A:
  Tp at 0.20 K/s = 494.259 K
  w at peak = 0.5254
  apparent E = 150.184 kJ/mol
  apparent A = 1.100e+14 1/s
  relative excess of E = 0.123 %
  estimate 2/x^2 = 0.151 %
  largest residual of line = 2.7e-05
Stability limit for 1 % loss:
  1 hour (3600 s): Tmax = 400.68 K
  30 days (2592000 s): Tmax = 349.60 K
Fastest peak read 1 K too high:
  fitted E = 146.71 kJ/mol
  fitted A = 4.33e+13 1/s
  Tmax for 30 days = 347.56 K
verified
```
